Why Silicon Films Store Least Equibiaxial Strain Energy on (001)

Suppose the elastic energy of a strained silicon film on a (111) substrate is calculated with the modulus that belongs to a (001) film. With typical elastic constants the answer is 21 to 22 % too low, relative to the correct (111) value. Suppose next that the two films are compared at equal stress instead of equal strain. Then even the order comes out reversed. To avoid both errors one must know what the substrate holds fixed, which deformation the film uses to relax, and which elastic constant resists it.

**The film and its one freedom**

Consider a uniform, coherent film of a cubic crystal on a thick, rigid substrate. The substrate imposes the same strain ε along every direction in the film plane; this is what equibiaxial means here. The top face carries no force. The strain is small enough for linear elasticity, and ε is measured from the unstrained film crystal. In all comparisons below ε is held fixed, except where equal stress is stated.

Let e_ij be the strain tensor in the cube axes. The energy per volume is

U = ½C11(e11² + e22² + e33²) + C12(e11e22 + e22e33 + e33e11) + 2C44(e12² + e23² + e31²).

The factor 2 before C44 arises because C44 multiplies half the square of the engineering shear 2e_ij. Three combinations of constants have a direct meaning:

K = (C11 + 2C12)/3, C′ = (C11 − C12)/2, H = 2C44 − (C11 − C12) = 2(C44 − C′).

K resists a change of volume. C′ resists a volume-conserving stretch along the cube axes, called tetragonal shear. C44 resists a change of the angles between the cube axes, called trigonal shear when the three angles change equally. A stable crystal has K, C′ and C44 all positive. The sign of H tells which shear is harder.

Let n be the unit normal of the film. Start from a uniform dilation εI, where I is the unit tensor. It already gives the required in-plane strain. Whatever is added must have no in-plane components, so it can contain only a normal strain and two shears that tilt the normal. These three numbers form a vector a:

e = εI + ½(a⊗n + n⊗a).

The substrate fixes the first term; the film chooses a.

For the normals [001], [110] and [111], a points along n. The reason is symmetry: each of these directions is a rotation axis of the elastic energy U written above, of order four, two and three respectively. This holds even for cubic crystals such as zincblende, whose atomic structure has no fourfold rotation about [001] and no twofold rotation about [110]. The loading is unchanged by that rotation, and the minimum of a stable quadratic energy is unique, so a must be unchanged too. (U leaves out piezoelectric coupling, which is absent in silicon. In a zincblende (111) film whose polarisation charge is not screened, it raises the stored energy, with rough constants by about 0.2 % for GaAs and about 1 % for cubic GaN with a piezoelectric constant e14 of 0.5 C/m². The effect grows roughly as e14², and a value of 1.1 C/m² would give about 4 %.) For these films we may write a = an, with a single number a:

e = εI + a n⊗n.

The normal strain is ε + a. For a film in tension a is negative: the film is thinner than the uniformly dilated crystal. It is thinner than the unstrained crystal only if ε + a < 0. By the result for a derived below, this requires the shear modulus G introduced there to be less than 3K/2, which for (001) means C12 > 0. Silicon meets this condition in all three orientations.

**The energy of relaxing**

Separate the added strain into a volume part and a shape part:

n⊗n = I/3 + (n⊗n − I/3).

The trace of e is 3ε + a, so the volume energy is ½K(3ε + a)². The shape part is a(n⊗n − I/3). Its diagonal elements d_i add up to zero. From (d1 + d2 + d3)² = 0 it follows that d1d2 + d2d3 + d3d1 = −½(d1² + d2² + d3²). The diagonal energy is therefore

½(C11 − C12)(d1² + d2² + d3²) = C′(d1² + d2² + d3²).

The off-diagonal elements cost 2C44 times the sum of their squares over the three pairs. There is no cross term between volume and shape, because a uniform dilation meets the shape part only through the sum of the d_i, which is zero. Now insert the normals.

For [001], the diagonal elements are a(−1/3, −1/3, 2/3), with squares adding to 2a²/3, and there are no off-diagonal elements. The shape energy is (2/3)C′a².

For [110], the diagonal elements are a(1/6, 1/6, −1/3), with squares adding to a²/6. One off-diagonal pair has the value a/2. The shape energy is

C′a²/6 + 2C44a²/4 = (2/3)[(C′ + 3C44)/4]a².

For [111], the diagonal elements vanish and all three off-diagonal pairs equal a/3. The shape energy is 2C44 · 3 · a²/9 = (2/3)C44a².

All three films thus obey one equation,

U(a) = ½K(3ε + a)² + (2/3)G a²,

with an orientation-dependent shear modulus G:

G(001) = C′, G(110) = (C′ + 3C44)/4, G(111) = C44.

The cause of the ordering can be read here before any minimisation. At every nonzero a, a larger G gives a larger U. At a = 0 the curves meet, but that is not the minimum, because the volume term has a nonzero slope there. The minimum of the curve with larger G therefore lies higher. If C44 > C′, then G rises from (001) through (110) to (111), and so does the stored energy. If C44 < C′, each inequality turns round. If the two are equal, so are the energies. The condition C44 > C′ is the same as 2C44 > C11 − C12.

In words, a stretched film can lower its energy by becoming thinner than the uniformly dilated crystal, but thinning changes its shape. A (001) film thins along a cube axis and uses tetragonal shear. A (111) film thins along a body diagonal and uses trigonal shear. In silicon tetragonal shear is the easier one, so the (001) film relaxes more completely.

**The size of the effect**

Set the derivative of U(a) to zero:

K(3ε + a) + (4/3)G a = 0,

a = −3Kε/L, where L = K + 4G/3.

L is the longitudinal modulus along the normal: U(a) contains a² with the factor ½L. The derivative is also the normal stress, so the minimum is the state with a free top face. To find the energy, expand U(a) and insert a:

U = (9K/2)ε² + 3Kεa + ½La²
= (9K/2)ε² − 9K²ε²/L + 9K²ε²/(2L)
= (9K/2)(1 − K/L)ε².

Since L − K = 4G/3, this is

U = Yε², Y = (9K/2)(4G/3)/(K + 4G/3) = 18KG/(3K + 4G).

There is no factor ½ in this definition of Y. The difference between two films follows by putting their energies over a common denominator. The terms in the product of the two shear moduli cancel, leaving

Y(111) − Y(001) = 54K²(C44 − C′)/[(3K + 4C44)(3K + 4C′)].

Every factor except C44 − C′ is positive, so the sign of H decides the sign of the difference.

Two limits show when orientation matters. If K is much larger than G, the film keeps its volume, a tends to −3ε, and Y tends to 6G. The energies then differ by the full ratio of the shear moduli. If G is much larger than K, thinning is too costly, a tends to zero, and Y tends to 9K/2 for every orientation. A film that cannot relax stores the energy of pure dilation, which in a cubic crystal does not depend on direction.

**A silicon film in numbers**

Take rough typical constants of silicon: C11 = 165 GPa, C12 = 65 GPa and C44 = 80 GPa. Then K = 98.33 GPa and C′ = 50 GPa. The sign of H follows from comparing 2C44 = 160 GPa with C11 − C12 = 100 GPa, a ratio of 1.60. The three values of G are 50, 72.5 and 80 GPa. With 18K = 1770 GPa and 3K = 295 GPa,

Y(001) = 1770 × 50/(295 + 200) = 178.8 GPa,
Y(110) = 1770 × 72.5/(295 + 290) = 219.4 GPa,
Y(111) = 1770 × 80/(295 + 320) = 230.2 GPa.

The (110) film stores 23 % more than the (001) film, and the (111) film 29 % more. (With the measured constants 165.7, 63.9 and 79.6 GPa the figures are 21 and 27 %.) The shear modulus G of the (111) film is 60 % above that of the (001) film. The energy differs less for two reasons. About 40 % of the energy of the (001) film is volume energy, which does not depend on G, so even with a kept at its (001) value the (111) film would store only 36 % more. The film with the harder shear then makes less use of it and keeps more of its volume change instead, which brings 36 % down to 29 %.

Let the film be 5 nm thick and stretched by 0.5 %, so that ε² = 2.5 × 10⁻⁵. The energy densities are 4.47, 5.48 and 5.76 MJ/m³ for (001), (110) and (111), or 0.56, 0.69 and 0.72 meV per atom. The normal strains show the unequal relaxation. For (001), a = −(295/165) × 0.5 % = −0.894 %, so the normal strain is −0.394 %. For (110) and (111) it is −0.256 % and −0.220 %. The film that thins most stores least.

Equal strains do not imply equal stresses. In the (110) film the stress is 0.983 GPa along [001] and 1.210 GPa along [1−10]. The two directions are not equivalent in the crystal. The energy can be recovered from these stresses: the top face is free, so work is done only in the plane, and U = ½ε(0.983 + 1.210) GPa = 5.48 MJ/m³, as before.

To isolate the cause, change C44 alone and hold C11 and C12 fixed. The crystals so obtained are models, no longer silicon. At C44 = 50 GPa all three values of Y are 178.8 GPa. At C44 = 35 GPa they are 178.8, 152.4 and 142.4 GPa for (001), (110) and (111). The order has reversed, yet the (001) value has not moved, because its relaxation involves no trigonal shear. Silicon's (001) film is lowest because the other two are made stiffer by C44.

**Every other orientation**

Three surfaces do not establish that (001) is lowest among all orientations. For a general normal, a may tilt away from n. Inserting the general strain into the energy gives

U = (9K/2)ε² + 3Kε a·n + ½a·Γa,

where the symmetric matrix Γ has the elements

Γ_ii = C11n_i² + C44(1 − n_i²), Γ_ij = (C12 + C44)n_i n_j for i ≠ j.

Γ is positive definite, since a nonzero a produces a nonzero strain, which costs energy in a stable crystal. Minimisation gives a = −3KεΓ⁻¹n and

Y = (9K/2)(1 − Kq), q = n·Γ⁻¹n.

A larger q means more relaxation and less energy. For the three special normals q = 1/L. In terms of H, the values of L are C11, C11 + H/2 and C11 + 2H/3.

First let H ≥ 0. Subtract C11n⊗n from Γ. The diagonal elements become C44(1 − n_i²), and 1 − n_i² is the sum of the other two squares. The off-diagonal elements become (C12 + C44 − C11)n_i n_j = −(C44 − H)n_i n_j. For any vector x, therefore,

x·Γx − C11(n·x)² = Σ_{i<j}[C44(p² + r²) − 2(C44 − H)pr], with p = n_j x_i and r = n_i x_j.

Each bracket is non-negative if |C44 − H| ≤ C44, that is, if 0 ≤ H ≤ 2C44. The upper limit is always met, because H = 2C44 − 2C′ and C′ is positive. Now choose x = Γ⁻¹n. Then x·Γx = q and n·x = q, so q ≥ C11q², or q ≤ 1/C11. Since a·n = −3Kεq, no film relaxes more along its normal than the (001) film, and (001) has the lowest energy.

For the other end, the Cauchy–Schwarz inequality gives q ≥ 1/(n·Γn). Let Q = n1²n2² + n2²n3² + n3²n1². Because the n_i² add up to one, the n_i⁴ add up to 1 − 2Q, and

n·Γn = C11(1 − 2Q) + 2C44Q + 2(C12 + C44)Q = C11 + 2HQ.

The sum of the n_i⁴ is at least 1/3, so Q is at most 1/3, a value reached at [111]. Hence q ≥ 1/(C11 + 2H/3), which is the (111) value: (111) has the highest energy.

Now let H < 0. The same inequality gives q ≥ 1/(C11 + 2HQ) ≥ 1/C11, so (001) has the highest energy. To find the lowest, write Γ = D + m n⊗n, with m = C12 + C44 and D diagonal with the positive elements C44 + |H|n_i². Let y = Γ⁻¹n. Then Dy = n(1 − mq), and taking the product of y = D⁻¹n(1 − mq) with n gives

q = S(1 − mq), hence q = S/(1 + mS), S = Σ n_i²/(C44 + |H|n_i²).

Both q and S are positive, so 1 − mq is positive, and so is its reciprocal 1 + mS. It follows that q rises with S. The function t/(C44 + |H|t) curves downwards, so for three numbers t = n_i² with a fixed sum, S is largest when they are equal. That is the [111] direction, and (111) has the lowest energy.

**Equal stress reverses the answer**

Suppose that a prescribed in-plane stress σ, the same in every in-plane direction, replaces the prescribed strain. The stress tensor is σ(I − n⊗n). Its mean is 2σ/3, which costs (2σ/3)²/(2K) in volume energy. Its shape part is −σ(n⊗n − I/3). Let w be the tetragonal share of the squared shape part: from the elements found above, w = 1, 1/4 and 0 for (001), (110) and (111). A diagonal shape stress s costs s²/(4C′), and an off-diagonal pair costs s²/(2C44). Adding the parts,

U = (σ²/2){4/(9K) + (1/3)[w/C′ + (1 − w)/C44]}.

The shear moduli now stand in denominators, so among these three films the soft one has the larger mean in-plane strain and stores more. The strain of the (110) film is then not equal in all in-plane directions. At σ = 1 GPa the silicon constants give 5.59, 4.66 and 4.34 MJ/m³ for (001), (110) and (111). The statement that (001) stores least belongs to a coherent film, whose strain is set by its substrate.

**Beside a real film**

The example resembles a silicon layer on relaxed, germanium-poor silicon–germanium. Its elastic constants are typical of silicon near room temperature. Its strain is mild and its thickness small beside strained-silicon layers with roughly 1 % strain and thicknesses of 10 nm or more. The assumption of a wide film fails for a narrow line, which can relax across its width. Take a (001) film cut into a line along [100], with ε kept along the line and both transverse directions free. A stress σ along the line produces the strain σ/(9K) + σ/(3C′), so Young's modulus is E = 9KC′/(3K + C′) and the energy is ½Eε². Relative to the wide film this is (3K + 4C′)/[4(3K + C′)] = 495/1380, or about 36 %. That change is larger than the difference between orientations, so the ordering of wide films should not be applied to narrow lines without a new calculation. The energy of such a line depends only on its direction: lines along ⟨110⟩ cut from any of the three films store the same energy, 47 % of the wide (001) value. These are free-bar limits, reached by a line bonded at its base only when it is much narrower than it is thick. In a finite-element model of a bonded line, the [100] line stores 55 to 71 % of the wide (001) value at a width of four thicknesses and 83 to 94 % at twenty. The lower figures are for a substrate as compliant as silicon, with its energy included, and the higher ones for a rigid substrate. At four thicknesses the ⟨110⟩ lines of the three films no longer store the same energy, and the (110) line lies slightly above the (111) line.

Two other corrections, finite strain and heating, are smaller. With rough third-order elastic constants, finite strain lowers U by 1.0, 0.5 and 0.9 % for (001), (110) and (111) at 0.5 % tension, relative to the linear values, and raises it by similar amounts at 0.5 % compression. Other sets of third-order constants move the tension figures by up to 0.2 percentage points. These figures count U per unstrained volume and take 1 + ε as the in-plane stretch; per deformed volume the tension figures are 1.6, 1.3 and 1.6 %. The closest pair, (110) and (111), differs by 5 %, and the order survives in both cases. Heating by 600 K at a rough softening of 10⁻⁴ per kelvin lowers all moduli by 6 %. If they soften in proportion, every Y falls by 6 % and the ratios stay fixed. This is at fixed ε. A silicon–germanium substrate expands more than the film, which would raise ε by roughly 5 % of its value and U by roughly 10 %, by the same factor for all three orientations. These figures are for a bulk alloy with about 13 % germanium. A buffer a few micrometres thick on a silicon wafer follows the expansion of the wafer as long as it does not relax further, and ε then changes by well under 1 % of its value. To remove the ordering, C44 alone would have to fall by 37.5 % (36 % with the measured constants).

The surface needs more care. The elastic gap between the (111) and (001) films is 6.4 mJ/m² at 5 nm (6.1 mJ/m² with the measured constants). A rough surface stress of 1 N/m does work 2 × 1 N/m × 0.005 = 10 mJ/m² as the surface stretches, since its area grows by 2ε. If the (001) and (111) films had the same surface stress, this work would cancel in the comparison, but a difference of this size would outweigh the elastic gap below about 8 nm. Surface energies themselves may differ by more. A rough difference of 100 mJ/m² would be matched by the elastic gap only at about 80 nm, beyond the perfect-dislocation onsets estimated below. The ordering derived here is one of energy stored in the bulk of the film, and it does not predict which orientation will grow.

Nor can the film be thickened freely at this strain. A rough isotropic estimate for perfect dislocations on selected slip systems puts the onset at about 17 nm for (110), 30 nm for (001) and 43 nm for (111); omitting the core term in the line energy lowers these values by about a quarter. In the (001) film a partial dislocation would come at about 16 nm if its stacking fault cost nothing, but a fault energy of 50 to 70 mJ/m², typical of silicon, moves this to 40 to 80 nm, beyond the perfect-dislocation value. The 5 nm film lies below all these values. At 1 % strain the same estimate for perfect dislocations gives about 7, 13 and 18 nm for (110), (001) and (111), so layers of 10 nm or more at that strain can lie near or beyond the onset. Beyond the onset, dislocations can take up part of the misfit, the films need no longer share the same strain, and the comparison at fixed ε loses its basis. The perfect-dislocation values and the fault-free partial value are in the numerical output. The output also lists partial dislocations for (110) and (111), but those two values should be disregarded: the program uses the size of the work without its sign, and tension favours slip of these partials only in the sense that would set atoms directly above one another.

Values computed for the example and the checks

```
Rough silicon inputs: C11, C12, C44 = 165, 65, 80 GPa
Strain = 0.50 %, film thickness = 5.0 nm, lattice constant = 0.543 nm
K = 98.33 GPa, C' = 50.0 GPa, H = 60.0 GPa, 2C44/(C11-C12) = 1.60
(001): G = 50.0 GPa, L = 165.0 GPa, Y = 178.79 GPa, normal strain = -0.394 %
   U = 4.470 MJ/m^3 = 0.558 meV/atom; film energy = 22.35 mJ/m^2
   stress along [1, 0, 0] = 0.894 GPa, along [0, 1, 0] = 0.894 GPa
(110): G = 72.5 GPa, L = 195.0 GPa, Y = 219.36 GPa, normal strain = -0.256 %
   U = 5.484 MJ/m^3 = 0.685 meV/atom; film energy = 27.42 mJ/m^2
   stress along [0, 0, 1] = 0.983 GPa, along [1, -1, 0] = 1.210 GPa
(111): G = 80.0 GPa, L = 205.0 GPa, Y = 230.24 GPa, normal strain = -0.220 %
   U = 5.756 MJ/m^3 = 0.719 meV/atom; film energy = 28.78 mJ/m^2
   stress along [1, -1, 0] = 1.151 GPa, along [1, 1, -2] = 1.151 GPa
Y(110)/Y(001) = 1.227, Y(111)/Y(001) = 1.288
C44 = 80 GPa: Y(001), Y(110), Y(111) = 178.79, 219.36, 230.24 GPa
C44 = 50 GPa: Y(001), Y(110), Y(111) = 178.79, 178.79, 178.79 GPa
C44 = 35 GPa: Y(001), Y(110), Y(111) = 178.79, 152.42, 142.41 GPa
At equal stress 1 GPa: U(001), U(110), U(111) = 5.593, 4.656, 4.343 MJ/m^3
Rough C111, C112, C123, C144, C166, C456 = -800, -450, -60, 10, -300, -60 GPa
Finite-strain shift of U at +0.5 %: (001) -0.99, (110) -0.52, (111) -0.87 %
Finite-strain shift of U at -0.5 %: (001) 0.97, (110) 0.49, (111) 0.85 %
Softening for 600 K heating at rough 1e-04 per K = 6 %
C44 alone must fall by 37.5 % to remove the ordering
Elastic gap (111)-(001) = 6.43 mJ/m^2 for the film
Surface work at rough surface stress 1 N/m = 10.0 mJ/m^2
Thickness where the elastic gap equals this work = 7.8 nm
Thickness where it equals a rough 100 mJ/m^2 surface-energy gap = 78 nm
Film/substrate thickness ratio (0.5 mm substrate) = 1e-05
Isotropic averages for line energy: G = 68.0 GPa, Poisson ratio = 0.219
(001) rough dislocation onset: perfect 30.2 nm, partial 15.6 nm
(110) rough dislocation onset: perfect 17.4 nm, partial 9.0 nm
(111) rough dislocation onset: perfect 43.3 nm, partial 22.5 nm
```
